## Appendix. A zero-range model of H₂⁻

### Problem

Model H₂⁻ as an electron moving in the field of two identical, fixed zero-range centres a distance $R$ apart, each standing for a hydrogen atom. The reduced mass is then $\mu=m_e$. The motion is nonrelativistic and spin is ignored. Each centre has an assumed scattering length $a$ = 0.20 nm, so all numerical results are those of the model.

1. For one centre at the origin, show that the Bethe–Peierls condition, $\psi\propto 1/r-1/a$ as $r\to0$, is equivalent to the Huang–Yang pseudopotential
$$V\psi=g\,\delta(\mathbf r)\,\frac{\partial}{\partial r}(r\psi),\qquad g=\frac{2\pi\hbar^2a}{\mu}.$$
2. Find the scattering amplitude and the bound state of one centre. Evaluate the cross section at $E$ = 0.50 eV and the binding energy.
3. Find the bound states of the pair at $R$ = 0.15 nm and $R$ = 0.40 nm.
4. Find the scattering length of the pair at both separations.

### Solution

**1. Equivalence.** Both descriptions are applied to functions that obey $(\nabla^2+k^2)\psi=0$ away from the centre, with $E=\hbar^2k^2/2\mu$, and diverge no faster than $1/r$. This excludes the irregular partial waves with $l\ge1$, which diverge as $r^{-l-1}$. Hence $\psi$ is a multiple of $e^{ikr}/r$ plus a smooth free solution, and near the origin

$$\psi=\frac{A}{r}+B+O(r),\qquad \lim_{r\to0}\frac{\partial}{\partial r}(r\psi)=B .$$

The pseudopotential thus discards the singular term and gives $V\psi=gB\,\delta(\mathbf r)$. Since $\nabla^2(1/r)=-4\pi\delta(\mathbf r)$, we also have $(\nabla^2+k^2)\psi=-4\pi A\,\delta(\mathbf r)$ in all space. Together these give

$$\left(-\frac{\hbar^2}{2\mu}\nabla^2+V-E\right)\psi=\frac{2\pi\hbar^2}{\mu}\,(A+aB)\,\delta(\mathbf r).$$

The Schrödinger equation therefore holds if and only if

$$B=-\frac{A}{a},\tag{1}$$

that is, $\psi=A(1/r-1/a)+O(r)$. This is the Bethe–Peierls condition. The argument holds at any energy, with $k=i\kappa$ and $\kappa>0$ for $E<0$. With $\hbar^2/2\mu$ = 0.0381 eV nm², the coupling is $g=4\pi a\,(\hbar^2/2\mu)$ = 0.0958 eV nm³.

**2. One centre.** Define the amplitude by $\psi=e^{ikz}+f\,e^{ikr}/r$. Then $A=f$ and $B=1+ikf$, and Eq. (1) gives

$$f=-\frac{1}{1/a+ik}.\tag{2}$$

The amplitude is isotropic. It is also unitary: the s-wave scattering matrix element

$$S=1+2ikf=\frac{1-ika}{1+ika}$$

has unit modulus for real $k$. Equivalently, $\operatorname{Im}f=k|f|^2$, and the cross section obeys the optical theorem,

$$\sigma=4\pi|f|^2=\frac{4\pi a^2}{1+k^2a^2}=\frac{4\pi}{k}\operatorname{Im}f .$$

At the given energy, $k=\sqrt{2\mu E}/\hbar$ = 3.62 nm⁻¹ and $ka$ = 0.725. Thus $\operatorname{Re}f$ = −0.131 nm, $\operatorname{Im}f$ = 0.0950 nm and $\sigma$ = 0.330 nm².

For $E<0$ no nonzero smooth free solution is normalizable, so a bound state is a multiple of $e^{-\kappa r}/r$. Here $B=-\kappa A$, and Eq. (1) requires $\kappa=1/a$. There is therefore one bound state for $a>0$ and none for $a<0$. Its normalized wave function and its binding energy $\varepsilon=-E$ are

$$\psi_0=\frac{e^{-r/a}}{\sqrt{2\pi a}\;r},\qquad \varepsilon_0=\frac{\hbar^2}{2\mu a^2}.$$

It corresponds to the pole of Eq. (2) at $k=i/a$. Numerically, $\kappa$ = 5 nm⁻¹ and $\varepsilon_0$ = 0.952 eV.

**3. Two centres.** The argument of part 1 is local, so placing a pseudopotential on each centre is equivalent to imposing Eq. (1) at each. With $r_1$ and $r_2$ the distances from the centres, a bound state has the form

$$\psi=c_1\frac{e^{-\kappa r_1}}{r_1}+c_2\frac{e^{-\kappa r_2}}{r_2}.$$

At centre 1, $A=c_1$ and $B=-\kappa c_1+c_2e^{-\kappa R}/R$; at centre 2 the indices are exchanged. The two conditions read

$$\left(\kappa-\frac1a\right)c_1=\frac{e^{-\kappa R}}{R}\,c_2,\qquad \left(\kappa-\frac1a\right)c_2=\frac{e^{-\kappa R}}{R}\,c_1 .$$

Nonzero solutions have $c_2=\pm c_1$, even (upper sign) or odd (lower sign) under inversion through the midpoint, with

$$\kappa\mp\frac{e^{-\kappa R}}{R}=\frac1a .\tag{3}$$

For $\kappa>0$ the left side has the positive derivative $1\pm e^{-\kappa R}$, and it rises from $\mp1/R$ to infinity. For $a>0$ there is consequently one even state at every $R$, and one odd state if and only if $R>a$.

Put $w=(\kappa-1/a)R$. Equation (3) becomes $w=\pm e^{-\kappa R}$, or $we^{w}=\pm e^{-R/a}$. Because $|w|<1$, the root is given by the principal branch $W$ of the Lambert function, the inverse of $we^w$ for $w>-1$:

$$\kappa_\pm=\frac1a+\frac1R\,W\!\left(\pm e^{-R/a}\right),\qquad \varepsilon_\pm=\frac{\hbar^2\kappa_\pm^2}{2\mu}.$$

These binding energies are measured from the threshold for removing the electron at fixed $R$.

| $R$ (nm) | Parity | $w$ | $\kappa$ (nm⁻¹) | $\varepsilon$ (eV) |
|---|---|---|---|---|
| 0.15 | even | 0.337 | 7.25 | 2.00 |
| 0.40 | even | 0.120 | 5.30 | 1.07 |
| 0.40 | odd | −0.159 | 4.60 | 0.807 |

At the smaller separation $R<a$, and no odd state is bound. At the larger one $\varepsilon_-<\varepsilon_0<\varepsilon_+$, and the two levels are split by 0.263 eV.

**4. Scattering length of the pair.** At zero energy the scattering solution is $\psi=1+c_1/r_1+c_2/r_2$. Equation (1) gives

$$1+\frac{c_2}{R}=-\frac{c_1}{a},\qquad 1+\frac{c_1}{R}=-\frac{c_2}{a}.$$

For $R\ne a$ the unique solution is $c_1=c_2=-aR/(a+R)$. Far from both centres $\psi\simeq1-a_{\rm p}/r$, which defines the scattering length of the pair:

$$a_{\rm p}=-(c_1+c_2)=\frac{2aR}{a+R}.$$

It is smaller than the sum $2a$ of the separate scattering lengths by the factor $R/(a+R)$. At $R$ = 0.15 nm, $a_{\rm p}$ = 0.171 nm and the zero-energy cross section $4\pi a_{\rm p}^2$ is 0.369 nm². At $R$ = 0.40 nm the values are 0.267 nm and 0.894 nm².